# Thornton's magnetron voltage from secondary-electron replacement: verification in Python

```python
"""
Result under test: a magnetron sustains itself, in the mean, at
    V_min = W / (e * gamma_eff * eps_i * eps_e)
gamma_eff : electrons per arriving ion that escape cathode recapture
W         : mean energy spent per ion, including daughter electrons
eps_i     : fraction of ions that return to the cathode
eps_e     : fraction of electron energy used before escape from the trap
Energies are in eV, so an energy divided by e is numerically a voltage.
The collision cascade is a simplified argon-like model on a 1 eV grid.
"""
import random
from bisect import bisect_left
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq

# Rough inputs for an aluminium target in argon
gamma = 0.10
escape_recapture = 0.70
eps_i = 0.90
trap_escape = 0.01       # chance of leaving before each inelastic collision
ION = 16                 # ionization energy, eV, rounded to the grid
EXC = 12                 # excitation energy, eV, rounded to the grid
E_MAX = 1200
E_REF = 1000             # energy at which the constant W is evaluated
SHARE_SCALE = 10.0       # width of the daughter-energy distribution, eV
ION_SHARE_MAX = 0.80     # high-energy ionizing share of inelastic collisions
gamma_eff = gamma * escape_recapture

energy = np.arange(E_MAX + 1, dtype=float)
excess = np.maximum(energy - ION, 0.0)
ion_share = ION_SHARE_MAX * excess / (excess + 10.0)
weights = 1.0 / (energy**2 + SHARE_SCALE**2)
cumulative = np.cumsum(weights)


def cascade(q, ion_score, exc_score, escape_score, final_score):
    """Expected total score of a cascade, for every starting energy."""
    total = np.array(final_score, dtype=float)
    for e in range(ION, E_MAX + 1):
        rest = e - ION
        k = rest // 2
        prob = weights[:k + 1] / cumulative[k]
        daughter = total[:k + 1]
        primary = total[rest - k:rest + 1][::-1]
        ionizing = ion_score + np.dot(prob, daughter + primary)
        exciting = exc_score + total[e - EXC]
        b = ion_share[e]
        total[e] = q * escape_score[e] + (1 - q) * (
            b * ionizing + (1 - b) * exciting)
    return total


zero = np.zeros(E_MAX + 1)

# Energy conservation, with and without escape
for q in (0.0, trap_escape):
    accounted = cascade(q, ION, EXC, energy, energy)
    assert np.allclose(accounted, energy, rtol=1e-9, atol=1e-9)

ions_full = cascade(0.0, 1, 0, zero, zero)
excitations = cascade(0.0, 0, 1, zero, zero)
residual = cascade(0.0, 0, 0, zero, energy)
W = E_REF / ions_full[E_REF]
W_exc = EXC * excitations[E_REF] / ions_full[E_REF]
W_res = residual[E_REF] / ions_full[E_REF]
W_300 = 300 / ions_full[300]
# W is only approximately constant: slow electrons waste a larger share
assert abs(W_300 / W - 1) < 0.10


def trap_tables(q):
    """Ion yield and used energy fraction when electrons may escape."""
    ions = cascade(q, 1, 0, zero, zero)
    lost = cascade(q, 0, 0, energy, zero)
    used = np.ones(E_MAX + 1)
    used[1:] = 1 - lost[1:] / energy[1:]
    return ions, used


def thresholds(return_factor, ions, used):
    """Voltage from the efficiency formula and from the actual ion yield."""
    formula = brentq(lambda v: v - W / (
        return_factor * np.interp(v, energy, used)), 100, 1150)
    direct = brentq(lambda v: return_factor * np.interp(v, energy, ions) - 1,
                    100, 1150)
    return formula, direct


ions_trap, used_trap = trap_tables(trap_escape)
return_factor = gamma_eff * eps_i
V_min, V_direct = thresholds(return_factor, ions_trap, used_trap)
eps_e = float(np.interp(V_min, energy, used_trap))
# The allowance covers the slow energy dependence of W
assert abs(V_min / V_direct - 1) < 0.06
assert np.all(np.diff(ions_trap[100:1151:10]) > 0)
for factor, q in ((0.05, 0.01), (0.12, 0.02), (0.08, 0.0)):
    test_ions, test_used = trap_tables(q)
    formula, direct = thresholds(factor, test_ions, test_used)
    assert abs(formula / direct - 1) < 0.10

# Individual collisions and successive generations of ions
random.seed(12)
rng = np.random.default_rng(12)
share_list = ion_share.tolist()
cumulative_list = cumulative.tolist()


def follow_electron(start):
    """Return ions made and still-usable energy carried out of the trap."""
    waiting = [start]
    made = 0
    lost = 0
    while waiting:
        e = waiting.pop()
        while e >= ION:
            if random.random() < trap_escape:
                lost += e
                break
            if random.random() < share_list[e]:
                made += 1
                k = (e - ION) // 2
                pick = random.random() * cumulative_list[k]
                daughter = bisect_left(cumulative_list, pick, 0, k)
                if daughter >= ION:
                    waiting.append(daughter)
                e -= ION + daughter
            else:
                e -= EXC
    return made, lost


GENERATIONS = 4
START_IONS = 20000
growth_rows = []
for ratio in (0.8, 1.0, 1.2):
    voltage = int(round(ratio * V_min))
    ions = START_IONS
    electron_count = 0
    lost_energy = 0
    for generation in range(GENERATIONS):
        emitted = rng.binomial(ions, gamma)
        effective = int(rng.binomial(emitted, escape_recapture))
        produced = 0
        for electron in range(effective):
            made, lost = follow_electron(voltage)
            produced += made
            lost_energy += lost
        electron_count += effective
        ions = int(rng.binomial(produced, eps_i))
    growth = (ions / START_IONS) ** (1 / GENERATIONS)
    predicted = return_factor * used_trap[voltage] * voltage / W
    used_sampled = 1 - lost_energy / (electron_count * voltage)
    # Sampling noise plus the slow variation of W
    assert abs(growth / predicted - 1) < 0.08
    assert abs(used_sampled - used_trap[voltage]) < 0.02
    growth_rows.append((voltage, predicted, growth, used_sampled))
assert growth_rows[0][2] < 0.95 and growth_rows[2][2] > 1.05

# Ohmic heating outside the sheath, with rough parameters
ohmic_fraction = 0.10
W_h = 50.0               # energy per ion for heated plasma electrons, eV
V_ohmic = V_min / (1 + ohmic_fraction * V_min / (2 * W_h))
position = np.linspace(0, 1, 2001)
newborn_flux = cumulative_trapezoid(np.ones_like(position), position, initial=0)
heating_factor = trapezoid(newborn_flux, position)
V_ohmic_direct = brentq(
    lambda v: return_factor * np.interp(v, energy, ions_trap)
    + heating_factor * ohmic_fraction * v / W_h - 1, 50, 1150)
# The closed formula holds eps_e and W fixed as the voltage changes
assert abs(V_ohmic / V_ohmic_direct - 1) < 0.08

# Sheath thickness and an electron orbit with B parallel to the cathode
current_density = 200.0  # A/m^2
magnetic_field = 0.030   # T
pressure_mTorr = 3.0
gas_temperature = 400.0  # K
inelastic_area = 2e-20   # m^2, rough for electrons of several hundred eV
ion_mass = 39.95 * sc.atomic_mass
sheath = np.sqrt(4 * sc.epsilon_0 / 9 * np.sqrt(2 * sc.e / ion_mass)
                 * V_min**1.5 / current_density)
height = np.sqrt(2 * sc.m_e * V_min / sc.e) / magnetic_field
turn = sheath / height
assert turn < 1


def sheath_path_integrand(x):
    potential = 1 - (1 - x) ** (4 / 3)
    return np.sqrt(potential / (potential - turn**2 * x**2))


path_in = quad(sheath_path_integrand, 0, 1)[0]
path_out = (np.pi / 2 - np.arcsin(turn)) / turn
sheath_share = path_in / (path_in + path_out)


def orbit(t, state):
    """Lengths in sheath thicknesses, speeds in the full-voltage speed."""
    x, vx, vy, path, inside = state
    field = (2 / 3) * max(1 - x, 0.0) ** (1 / 3)
    speed = np.hypot(vx, vy)
    return [vx, field - turn * vy, turn * vx, speed, speed if x < 1 else 0.0]


def top(t, state):
    return state[1]


top.terminal = True
top.direction = -1
flight = solve_ivp(orbit, (0, 100), [0, 0, 0, 0, 0], events=top,
                   max_step=0.02, rtol=1e-7, atol=1e-9)
assert flight.status == 1
x_top, _, _, path_total, path_sheath = flight.y[:, -1]
assert abs(x_top * turn - 1) < 0.005
assert abs(path_sheath / path_total - sheath_share) < 0.01

gas_density = (pressure_mTorr * 1e-3 * sc.torr) / (sc.k * gas_temperature)
free_path = 1 / (gas_density * inelastic_area)
arc_length = 2 * (path_in + path_out) * sheath
arc_collision = 1 - np.exp(-arc_length / free_path)

print(f"Secondary yield gamma: {gamma:.3f} electrons/ion")
print(f"Fraction escaping recapture: {escape_recapture:.3f}")
print(f"Effective yield gamma_eff: {gamma_eff:.4f} electrons/ion")
print(f"Ion-collection efficiency eps_i: {eps_i:.3f}")
print(f"Trap escape chance per collision: {trap_escape:.3f}")
print(f"Model ionization energy: {ION:d} eV")
print(f"Model excitation energy: {EXC:d} eV")
print(f"Daughter-energy scale: {SHARE_SCALE:.1f} eV")
print(f"High-energy ionizing share: {ION_SHARE_MAX:.2f}")
print(f"Reference energy for W: {E_REF:d} eV")
print(f"Energy per ion W: {W:.2f} eV")
print(f"  part spent on excitation: {W_exc:.2f} eV")
print(f"  part left as residual energy: {W_res:.2f} eV")
print(f"Energy per ion at 300 eV: {W_300:.2f} eV")
print(f"Energy-use efficiency eps_e at V_min: {eps_e:.4f}")
print(f"Ions needed per effective electron: {1 / return_factor:.2f}")
print(f"Floor with perfect efficiencies: {W / gamma_eff:.1f} V")
print(f"V_min from efficiency formula: {V_min:.1f} V")
print(f"V_min from full cascade yield: {V_direct:.1f} V")
print(f"Formula error from constant W: {100 * (V_min / V_direct - 1):.2f} %")
print(f"Monte Carlo starting ions: {START_IONS:d}")
print(f"Monte Carlo generations: {GENERATIONS:d}")
for voltage, predicted, growth, used in growth_rows:
    print(f"At {voltage:d} V: K formula {predicted:.3f}, sampled {growth:.3f}, "
          f"sampled eps_e {used:.3f}")
print(f"Ohmic voltage fraction: {ohmic_fraction:.2f}")
print(f"Heated-electron cost W_h: {W_h:.1f} eV")
print(f"Mean newborn share of ohmic drop: {heating_factor:.3f}")
print(f"Voltage with ohmic heating, formula: {V_ohmic:.1f} V")
print(f"Voltage with ohmic heating, cascade: {V_ohmic_direct:.1f} V")
print(f"Ion current density: {current_density / 10:.1f} mA/cm2")
print(f"Magnetic field: {magnetic_field * 1e3:.1f} mT")
print(f"Argon pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Inelastic cross section: {inelastic_area * 1e4:.1e} cm2")
print(f"Child sheath thickness: {sheath * 1e3:.3f} mm")
print(f"Electron orbit height: {height * 1e3:.3f} mm")
print(f"Orbit path share inside sheath: {100 * sheath_share:.1f} %")
print(f"Inelastic free path: {free_path * 1e3:.0f} mm")
print(f"Collision chance per full arc: {100 * arc_collision:.2f} %")
print("finished without a failed check")
```

Printed output:

```
Secondary yield gamma: 0.100 electrons/ion
Fraction escaping recapture: 0.700
Effective yield gamma_eff: 0.0700 electrons/ion
Ion-collection efficiency eps_i: 0.900
Trap escape chance per collision: 0.010
Model ionization energy: 16 eV
Model excitation energy: 12 eV
Daughter-energy scale: 10.0 eV
High-energy ionizing share: 0.80
Reference energy for W: 1000 eV
Energy per ion W: 28.80 eV
  part spent on excitation: 6.53 eV
  part left as residual energy: 6.28 eV
Energy per ion at 300 eV: 30.06 eV
Energy-use efficiency eps_e at V_min: 0.9035
Ions needed per effective electron: 15.87
Floor with perfect efficiencies: 411.5 V
V_min from efficiency formula: 506.0 V
V_min from full cascade yield: 512.7 V
Formula error from constant W: -1.31 %
Monte Carlo starting ions: 20000
Monte Carlo generations: 4
At 405 V: K formula 0.813, sampled 0.809, sampled eps_e 0.920
At 506 V: K formula 1.000, sampled 0.997, sampled eps_e 0.902
At 607 V: K formula 1.181, sampled 1.201, sampled eps_e 0.889
Ohmic voltage fraction: 0.10
Heated-electron cost W_h: 50.0 eV
Mean newborn share of ohmic drop: 0.500
Voltage with ohmic heating, formula: 336.0 V
Voltage with ohmic heating, cascade: 336.9 V
Ion current density: 20.0 mA/cm2
Magnetic field: 30.0 mT
Argon pressure: 3.0 mTorr
Gas temperature: 400 K
Inelastic cross section: 2.0e-16 cm2
Child sheath thickness: 0.702 mm
Electron orbit height: 2.528 mm
Orbit path share inside sheath: 18.0 %
Inelastic free path: 690 mm
Collision chance per full arc: 1.14 %
finished without a failed check
```
